# The Closed-Shell Orbital Gradient, Redundant Rotations and Brillouin's Theorem: a numerical check

```python
"""
Result under test: for a real closed-shell determinant |0> and
|kappa> = exp(khat)|0>, khat = sum_pq kappa_pq E_pq, kappa antisymmetric,
  * occupied-occupied and virtual-virtual rotations are redundant,
  * dE/dkappa_ai at kappa = 0 equals 4 F_ai,
  * F_ai = 0 is the same as zero coupling to singlet single excitations.
Symbols: i occupied, a virtual, E_pq spin-summed excitation operator,
F = h + 2J - K the closed-shell Fock matrix. Energies are in hartree.
Independent road: explicit matrices in the space of all determinants with
two alpha and two beta electrons in six orbitals (LiH, STO-3G).
"""
from itertools import combinations
import numpy as np
from scipy.linalg import expm, polar
from scipy.optimize import minimize
from pyscf import gto, scf

rng = np.random.default_rng(7)
distance = 1.6
mol = gto.M(atom=[["Li", (0, 0, 0)], ["H", (0, 0, distance)]],
            basis="sto-3g", unit="Angstrom", verbose=0)
overlap = mol.intor("int1e_ovlp")
h_ao = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e", aosym="s1")
e_nuc = mol.energy_nuc()
n = h_ao.shape[0]
no = mol.nelectron // 2
nv = n - no
coulomb_map = eri.reshape(n * n, n * n)
exchange_map = eri.transpose(0, 3, 1, 2).reshape(n * n, n * n)


# ---------- orbital formulas ----------
def fock_parts(C):
    """One-electron, Coulomb (2J) and exchange (-K) parts, orbital basis."""
    D = (C[:, :no] @ C[:, :no].T).ravel()
    J = (coulomb_map @ D).reshape(n, n)
    K = (exchange_map @ D).reshape(n, n)
    return [C.T @ M @ C for M in (h_ao, 2 * J, -K)]


def fock(C):
    return sum(fock_parts(C))


def energy(C):
    D = C[:, :no] @ C[:, :no].T
    d = D.ravel()
    two = 2 * d @ (coulomb_map @ d) - d @ (exchange_map @ d)
    return 2 * np.sum(D * h_ao) + two + e_nuc


def ov_kappa(X):
    """Antisymmetric matrix with virtual-occupied block X only."""
    k = np.zeros((n, n))
    k[no:, :no] = X
    k[:no, no:] = -X.T
    return k


def random_antisymmetric(m, scale):
    M = rng.normal(size=(m, m)) * scale
    return (M - M.T) / 2


def ov_generator(U):
    """Occupied-virtual kappa giving the occupied space of orthogonal U."""
    W, P = polar(U[:no, :no], side="left")
    Y = U[no:, :no] @ W.T
    L, s, Rt = np.linalg.svd(Y, full_matrices=False)
    theta = np.arcsin(np.clip(s, 0, 1))
    return ov_kappa(L @ np.diag(theta) @ Rt), theta


# ---------- explicit many-electron matrices ----------
strings = list(combinations(range(n), no))
position = {s: k for k, s in enumerate(strings)}
ns = len(strings)
one_spin = np.zeros((n, n, ns, ns))
for s in strings:
    for q in s:
        rest = [r for r in s if r != q]
        for p in range(n):
            if p not in rest:
                sign = (-1) ** (s.index(q) + sum(r < p for r in rest))
                new = tuple(sorted(rest + [p]))
                one_spin[p, q, position[new], position[s]] = sign
unit = np.eye(ns)
dim = ns * ns
Eop = np.array([[np.kron(one_spin[p, q], unit) + np.kron(unit, one_spin[p, q])
                 for q in range(n)] for p in range(n)])
ref = np.zeros(dim)
ref[0] = 1.0


def hamiltonian(C):
    """Electronic Hamiltonian plus nuclear repulsion in the basis of C."""
    h = C.T @ h_ao @ C
    g = eri
    for _ in range(4):
        g = np.tensordot(g, C, axes=(0, 0))
    one = h - 0.5 * np.einsum("pqqs->ps", g)
    H = np.tensordot(one, Eop, axes=2) + e_nuc * np.eye(dim)
    G = np.tensordot(g, Eop, axes=2)
    for p in range(n):
        for q in range(n):
            H += 0.5 * Eop[p, q] @ G[p, q]
    return H


def rotated_state(kappa):
    return expm(np.tensordot(kappa, Eop, axes=2)) @ ref


def determinant_vector(U):
    """Amplitudes of the determinant of the first columns of U (minors)."""
    amp = np.array([np.linalg.det(U[list(s), :no]) for s in strings])
    return np.kron(amp, amp)


def singlet_coupling(H):
    return np.array([[ref @ H @ Eop[a, i] @ ref / np.sqrt(2)
                      for i in range(no)] for a in range(no, n)])


# ---------- orbital sets ----------
w, V = np.linalg.eigh(overlap)
lowdin = V @ np.diag(w ** -0.5) @ V.T
labels = [lab.split() for lab in mol.ao_labels()]
names = [lab[1] + " " + lab[2] for lab in labels]
occupied = [names.index("Li 1s"), names.index("H 1s")]
order = occupied + [k for k in range(n) if k not in occupied]
C_ion = lowdin[:, order]
names = [names[k] for k in order]
C_gen = C_ion @ expm(random_antisymmetric(n, 0.7))
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.conv_tol_grad = 1e-8
mf.kernel()
assert mf.converged
C_rhf = mf.mo_coeff

# ---------- exponential operator rotates the orbitals ----------
H_gen = hamiltonian(C_gen)
kappa = random_antisymmetric(n, 0.8)
state = rotated_state(kappa)
err_rot = np.abs(state - determinant_vector(expm(kappa))).max()
assert err_rot < 1e-10
assert abs(state @ H_gen @ state - energy(C_gen @ expm(kappa))) < 1e-9

# ---------- redundancy and reachability ----------
block = np.zeros((n, n))
block[:no, :no] = random_antisymmetric(no, 1.5)
block[no:, no:] = random_antisymmetric(nv, 1.5)
err_red = np.abs(rotated_state(block) - ref).max()
assert err_red < 1e-10
U = np.linalg.qr(rng.normal(size=(n, n)))[0]
U_flip = U.copy()
U_flip[:, 0] *= -1
err_reach = 0.0
for target in (U, U_flip):
    k_ov, _ = ov_generator(target)
    diff = rotated_state(k_ov) - determinant_vector(target)
    err_reach = max(err_reach, np.abs(diff).max())
assert err_reach < 1e-8

# ---------- gradient by finite differences of the many-electron energy ----
F_gen = fock(C_gen)
step = 1e-4
err_grad, err_zero = 0.0, 0.0
for p in range(n):
    for q in range(p):
        k = np.zeros((n, n))
        k[p, q], k[q, p] = step, -step
        plus, minus = rotated_state(k), rotated_state(-k)
        slope = (plus @ H_gen @ plus - minus @ H_gen @ minus) / (2 * step)
        if p >= no and q < no:
            err_grad = max(err_grad, abs(slope - 4 * F_gen[p, q]))
            A = Eop[p, q] - Eop[q, p]
            comm = ref @ (H_gen @ (A @ ref)) - (ref @ A) @ (H_gen @ ref)
            assert abs(comm - 4 * F_gen[p, q]) < 1e-9
        else:
            err_zero = max(err_zero, abs(slope))
assert err_grad < 1e-6 and err_zero < 1e-6
assert np.abs(F_gen[no:, :no]).max() > 1e-2

# ---------- mixed second derivative with a redundant direction ----------
A_dir = ov_kappa(rng.normal(size=(nv, no)) * 0.3)
B_dir = block / np.linalg.norm(block)


def mixed_derivative(C, d=5e-4):
    total = 0.0
    for s in (1, -1):
        for t in (1, -1):
            total += s * t * energy(C @ expm(d * (s * A_dir + t * B_dir)))
    return total / (4 * d * d)


commutator = B_dir @ A_dir - A_dir @ B_dir
mixed_formula = 2 * np.sum(F_gen[no:, :no] * commutator[no:, :no])
mixed_gen = mixed_derivative(C_gen)
mixed_rhf = mixed_derivative(C_rhf)
assert abs(mixed_gen - mixed_formula) < 1e-5
assert abs(mixed_gen) > 1e-3
assert abs(mixed_rhf) < 1e-5

# ---------- Brillouin couplings ----------
err_bri = np.abs(singlet_coupling(H_gen)
                 - np.sqrt(2) * F_gen[no:, :no]).max()
assert err_bri < 1e-9
for a in range(no, n):
    for i in range(no):
        assert abs(np.linalg.norm(Eop[a, i] @ ref) - np.sqrt(2)) < 1e-12
        e = one_spin[a, i]
        triplet = (np.kron(e, unit) - np.kron(unit, e)) @ ref / np.sqrt(2)
        assert abs(ref @ H_gen @ triplet) < 1e-10
coupling_rhf = np.abs(singlet_coupling(hamiltonian(C_rhf))).max()
assert coupling_rhf < 1e-6


# ---------- stationary points from occupied-virtual parameters only -------
def optimise(C, direction):
    """direction +1 minimises, -1 maximises; orbitals are re-referenced."""
    for _ in range(4):
        def f(x):
            return direction * energy(C @ expm(ov_kappa(x.reshape(nv, no))))

        def g(x, d=3e-5):
            return np.array([(f(x + d * u) - f(x - d * u)) / (2 * d)
                             for u in np.eye(nv * no)])
        x = minimize(f, np.zeros(nv * no), jac=g, method="BFGS",
                     options={"gtol": 1e-6, "maxiter": 150}).x
        C = C @ expm(ov_kappa(x.reshape(nv, no)))
    return C


C_min = optimise(C_ion, 1)
F_min = fock(C_min)
assert abs(energy(C_min) - mf.e_tot) < 1e-8
assert np.abs(F_min[no:, :no]).max() < 1e-5
eps = np.concatenate([np.linalg.eigvalsh(F_min[:no, :no]),
                      np.linalg.eigvalsh(F_min[no:, no:])])
assert np.abs(eps - mf.mo_energy).max() < 1e-4

C_top = optimise(C_gen, -1)
E_top = energy(C_top)
coupling_top = np.abs(singlet_coupling(hamiltonian(C_top))).max()
assert coupling_top < 2e-5
near = [energy(C_top @ expm(ov_kappa(0.05 * s * u.reshape(nv, no))))
        for u in np.eye(nv * no) for s in (1, -1)]
assert min(near) < E_top - 1e-5

# ---------- worked example: ionic determinant ----------
# Its orbitals come from Lowdin orthogonalization of all six functions.
# The determinant of the unmodified Li 1s and H 1s functions lies only
# 0.263 hartree above RHF, so most of the lowering printed below comes from
# the orthogonalization tails, not from the ionic picture.
parts = fock_parts(C_ion)
F_ion = sum(parts)
E_ion = energy(C_ion)
for a in range(no, n):
    if names[a] in ("Li 2px", "Li 2py"):
        assert np.abs(F_ion[a, :no]).max() < 1e-10
a, i = names.index("Li 2s"), names.index("H 1s")
X = np.zeros((nv, no))
X[a - no, i] = 0.01
E_plus = energy(C_ion @ expm(ov_kappa(X)))
E_minus = energy(C_ion @ expm(ov_kappa(-X)))
slope = (E_plus - E_minus) / 0.02
assert abs(slope - 4 * F_ion[a, i]) < 2e-3  # cubic term of a 0.01 step
k_best, theta = ov_generator(C_ion.T @ overlap @ C_rhf)
E_best = energy(C_ion @ expm(k_best))
assert abs(E_best - mf.e_tot) < 1e-9

print(f"Li-H distance: {distance:.2f} angstrom")
print(f"orbitals, occupied, virtual: {n}, {no}, {nv}")
print(f"all rotation parameters: {n * (n - 1) // 2}")
print(f"occupied-virtual parameters: {no * nv}")
print(f"determinants in explicit space: {dim}")
print("Tests, generic reference (largest deviations)")
print(f"rotated state vs minors: {err_rot:.1e}")
print(f"state change, redundant rotation: {err_red:.1e}")
print(f"reachability by kappa_ai only: {err_reach:.1e}")
print(f"slope minus 4F_ai: {err_grad:.1e} hartree")
print(f"slope, redundant pairs: {err_zero:.1e} hartree")
print(f"singlet coupling minus sqrt2 F: {err_bri:.1e} hartree")
print(f"mixed derivative, numerical: {mixed_gen:.6f} hartree")
print(f"mixed derivative, formula: {mixed_formula:.6f} hartree")
print(f"mixed derivative at RHF: {mixed_rhf:.1e} hartree")
print("Ionic determinant: gradient 4F_ai in hartree")
for v in range(no, n):
    for o in range(no):
        print(f"a={names[v]}, i={names[o]}: {4 * F_ion[v, o] + 0.0:.6f}")
print("Element a=Li 2s, i=H 1s, in hartree")
print(f"one-electron part h_ai: {parts[0][a, i]:.6f}")
print(f"Coulomb part: {parts[1][a, i]:.6f}")
print(f"exchange part: {parts[2][a, i]:.6f}")
print(f"F_ai: {F_ion[a, i]:.6f}")
print(f"singlet coupling sqrt2 F_ai: {np.sqrt(2) * F_ion[a, i]:.6f}")
print(f"E(kappa_ai=+0.01): {E_plus:.8f} hartree")
print(f"E(kappa_ai=-0.01): {E_minus:.8f} hartree")
print(f"central slope: {slope:.6f} hartree")
print("From ionic determinant of Lowdin functions to RHF")
print(f"E ionic: {E_ion:.8f} hartree")
print(f"E RHF: {mf.e_tot:.8f} hartree")
print(f"E from kappa_ai rotation: {E_best:.8f} hartree")
print(f"lowering: {E_ion - mf.e_tot:.6f} hartree")
print("angles: " + ", ".join(f"{t:.3f}" for t in np.degrees(theta))
      + " degrees")
for v in range(no, n):
    if names[v] in ("Li 2s", "Li 2pz"):
        for o in range(no):
            print(f"kappa {names[v]}, {names[o]}: {k_best[v, o]:.5f} rad")
print(f"largest singlet coupling at RHF: {coupling_rhf:.1e} hartree")
print("Stationary point found by ascent")
print(f"energy: {E_top:.6f} hartree")
print(f"largest singlet coupling: {coupling_top:.1e} hartree")
print(f"lowest for one kappa_ai = +/-0.05 rad, these orbitals only: {min(near):.6f} hartree")
print("done: every assertion held")
```

Running it gives:

```
Li-H distance: 1.60 angstrom
orbitals, occupied, virtual: 6, 2, 4
all rotation parameters: 15
occupied-virtual parameters: 8
determinants in explicit space: 225
Tests, generic reference (largest deviations)
rotated state vs minors: 4.2e-16
state change, redundant rotation: 0.0e+00
reachability by kappa_ai only: 9.4e-16
slope minus 4F_ai: 9.6e-09 hartree
slope, redundant pairs: 0.0e+00 hartree
singlet coupling minus sqrt2 F: 5.6e-16 hartree
mixed derivative, numerical: 0.558940 hartree
mixed derivative, formula: 0.558940 hartree
mixed derivative at RHF: -3.6e-09 hartree
Ionic determinant: gradient 4F_ai in hartree
a=Li 2s, i=Li 1s: -1.270041
a=Li 2s, i=H 1s: -0.667336
a=Li 2px, i=Li 1s: -0.000000
a=Li 2px, i=H 1s: -0.000000
a=Li 2py, i=Li 1s: -0.000000
a=Li 2py, i=H 1s: -0.000000
a=Li 2pz, i=Li 1s: 0.023555
a=Li 2pz, i=H 1s: -0.822881
Element a=Li 2s, i=H 1s, in hartree
one-electron part h_ai: -0.163046
Coulomb part: -0.022594
exchange part: 0.018806
F_ai: -0.166834
singlet coupling sqrt2 F_ai: -0.235939
E(kappa_ai=+0.01): -7.12825546 hartree
E(kappa_ai=-0.01): -7.11490980 hartree
central slope: -0.667283 hartree
From ionic determinant of Lowdin functions to RHF
E ionic: -7.12149870 hartree
E RHF: -7.86186477 hartree
E from kappa_ai rotation: -7.86186477 hartree
lowering: 0.740366 hartree
angles: 45.551, 6.047 degrees
kappa Li 2s, Li 1s: 0.11654 rad
kappa Li 2s, H 1s: 0.59814 rad
kappa Li 2pz, Li 1s: -0.03897 rad
kappa Li 2pz, H 1s: 0.51993 rad
largest singlet coupling at RHF: 7.0e-10 hartree
Stationary point found by ascent
energy: -1.350132 hartree
largest singlet coupling: 2.0e-07 hartree
lowest for one kappa_ai = +/-0.05 rad, these orbitals only: -1.358808 hartree
done: every assertion held
```
